**Fold and wrinkle energies of a floating inextensible sheet**

The program examines the fold φ(s) = 4 arctan[κ sin(ks)/(k cosh κs)], with k² + κ² = 1, where φ is the tangent angle and s the arclength in units of (B/K)^(1/4); B is the bending modulus and K the specific weight of the liquid. It asserts that the fold satisfies the equilibrium equation at load P = 2 − 4κ², and that E − PΔ is stationary under four trial variations but not when the load is changed by 0.1. Quadrature from the definitions confirms the compression Δ = 8κ, the energy E = 2Δ − Δ³/48, the closed forms of the shape, and P = dE/dΔ. Up-down symmetric periodic wrinkles are minimised over their harmonics and wavenumber, and their energy is asserted to follow 2Δ − Δ²/L for small Δ/L, where L is the sheet length. At Δ = 4 and L = 20 wavelengths the output gives 6.6667 for the fold and 7.8724 for the wrinkles, in units of B/ℓ with ℓ = (B/K)^(1/4). The wrinkle value is a lower bound for periodic ends, because the freely chosen wavenumber does not fit a whole number of wrinkles on the sheet. The two energy curves cross near ΔL = 48, and below that the wrinkles are lower than the infinite-sheet fold formula. This crossing is not the onset of localisation: on the finite sheet a partly localised state is already lower than the wrinkles somewhat below it. The fold touches itself at Δ = 5.60, beyond which the formulas no longer apply.

## Program and output

```python
"""Exact localised fold of a floating inextensible sheet versus periodic wrinkles.

Result under test, with lengths in ell=(B/K)^(1/4), energy per width in B/ell:
  phi(s) = 4 atan( kappa sin(k s) / (k cosh(kappa s)) ),  k^2 + kappa^2 = 1,
is an equilibrium at load P = 2 - 4 kappa^2, with compression Delta = 8 kappa
and energy E = 2 Delta - Delta^3/48. Periodic wrinkles on a length L have
E = 2 Delta - Delta^2/L + higher orders, so the fold wins if Delta*L is large.
Symbols: s arclength, phi tangent angle, h height (h' = sin phi), x horizontal
position, B bending modulus, K specific weight of the liquid,
delta = Delta/L compression per length, q wrinkle wavenumber.
"""
import numpy as np
import mpmath as mp
from scipy.optimize import brentq, minimize
from scipy.constants import g as gravity

WAVELENGTH = 2 * np.pi


def fold_parameters(compression):
    kappa = compression / 8
    return kappa, np.sqrt(1 - kappa**2), 2 - 4 * kappa**2


def fold_angle(s, compression):
    kappa, k, _ = fold_parameters(compression)
    return 4 * np.arctan(kappa * np.sin(k * s) / (k * np.cosh(kappa * s)))


def fold_shape(s, compression):
    """Closed forms of horizontal position and height."""
    kappa, k, _ = fold_parameters(compression)
    F, dF = k * np.cosh(kappa * s), k * kappa * np.sinh(kappa * s)
    G, dG = kappa * np.sin(k * s), k * kappa * np.cos(k * s)
    N = F**2 + G**2
    return s - 4 * (F * dF - G * dG) / N, -4 * (dF * G + F * dG) / N


def fold_energy(compression):
    return 2 * compression - compression**3 / 48


def arclength_grid(length, n=4096):
    return -length / 2 + length * np.arange(n) / n


def spectral_derivative(f, length):
    w = 2 * np.pi * np.fft.rfftfreq(len(f), length / len(f))
    c = 1j * w * np.fft.rfft(f)
    c[-1] = 0
    return np.fft.irfft(c, len(f))


def spectral_integral(f, length):
    """Zero-mean antiderivative of the zero-mean part of f."""
    w = 2 * np.pi * np.fft.rfftfreq(len(f), length / len(f))
    c = np.fft.rfft(f)
    c[0] = 0
    c[1:] /= 1j * w[1:]
    c[-1] = 0
    return np.fft.irfft(c, len(f))


def measure(phi, length):
    """Bending energy, liquid energy, compression and height by definition."""
    ds = length / len(phi)
    h = spectral_integral(np.sin(phi), length)
    h = h - h[0]
    bending = 0.5 * np.sum(spectral_derivative(phi, length)**2) * ds
    liquid = 0.5 * np.sum(h**2 * np.cos(phi)) * ds
    return bending, liquid, np.sum(1 - np.cos(phi)) * ds, h


# Differential equation of equilibrium, by high-precision differentiation
mp.mp.dps = 40
largest_residual = 0.0
for compression in (2, 4, 5):
    kap = mp.mpf(compression) / 8
    kk = mp.sqrt(1 - kap**2)
    load = 2 - 4 * kap**2

    def angle(s):
        return 4 * mp.atan(kap * mp.sin(kk * s) / (kk * mp.cosh(kap * s)))

    for point in ("-2.3", "0.4", "1.1", "3.7"):
        s0 = mp.mpf(point)
        d1, d2, d4 = (mp.diff(angle, s0, m) for m in (1, 2, 4))
        residual = d4 + 1.5 * d1**2 * d2 + load * d2 + mp.sin(angle(s0))
        largest_residual = max(largest_residual, abs(float(residual)))
assert largest_residual < 1e-6

# Integrals, shape and load, by quadrature of the definitions
wide = 240.0
s = arclength_grid(wide)
for compression in (2.0, 4.0, 5.0):
    kappa, k, load = fold_parameters(compression)
    phi = fold_angle(s, compression)
    bending, liquid, measured, h = measure(phi, wide)
    assert abs(np.sum(np.sin(phi)) * wide / len(s)) < 1e-8
    assert abs(measured - compression) < 1e-7
    assert abs(bending - 8 * kappa) < 1e-7
    assert abs(2 * liquid - 16 * kappa * (1 + load) / 3) < 1e-7
    assert abs(bending + liquid - fold_energy(compression)) < 1e-7
    x_closed, h_closed = fold_shape(s, compression)
    assert np.max(np.abs(h - h_closed)) < 1e-7
    lost = spectral_integral(1 - np.cos(phi), wide) + measured * s / wide
    x_numeric = s - (lost - lost[len(s) // 2])
    assert np.max(np.abs(x_numeric - x_closed)) < 1e-7
    step = 1e-3
    up = sum(measure(fold_angle(s, compression + step), wide)[:2])
    down = sum(measure(fold_angle(s, compression - step), wide)[:2])
    assert abs((up - down) / (2 * step) - load) < 1e-5

# Stationarity of E - P*Delta under variations that keep both ends at h = 0
Delta = 4.0
kappa, k, P = fold_parameters(Delta)
phi_fold = fold_angle(s, Delta)
compensator = np.exp(-(s + 6)**2 / 2)


def varied_potential(variation, size, load):
    trial = phi_fold + size * variation
    for _ in range(8):
        trial = trial - compensator * (np.sum(np.sin(trial))
                                       / np.sum(np.cos(trial) * compensator))
    bending, liquid, measured, _ = measure(trial, wide)
    return bending + liquid - load * measured


def largest_slope(load, size=1e-4):
    slopes = []
    for centre in (-1.5, 0.5, 2.0, 4.0):
        bump = np.exp(-(s - centre)**2 / 2)
        slopes.append((varied_potential(bump, size, load)
                       - varied_potential(bump, -size, load)) / (2 * size))
    return max(abs(v) for v in slopes)


slope_right = largest_slope(P)
slope_wrong = largest_slope(P + 0.1)
assert slope_right < 1e-5
assert slope_wrong > 1e-2

# Periodic wrinkles: minimise over shape and wavenumber at fixed compression
phase = 2 * np.pi * np.arange(64) / 64


def wrinkles(delta, extra_harmonics=2):
    """Lowest energy per length of up-down symmetric wrinkles, and their q."""
    orders = 3 + 2 * np.arange(extra_harmonics)
    overtones = np.cos(np.outer(orders, phase))

    def evaluate(weights):
        profile = np.cos(phase) + weights @ overtones
        amplitude = brentq(
            lambda a: np.mean(1 - np.cos(a * profile)) - delta,
            0.0, 2.0, xtol=1e-15, rtol=1e-14)
        phi = amplitude * profile
        height = spectral_integral(np.sin(phi), 2 * np.pi)
        bend = 0.5 * np.mean(spectral_derivative(phi, 2 * np.pi)**2)
        weight = 0.5 * np.mean(height**2 * np.cos(phi))
        # q^2*bend + weight/q^2 is least at q^4 = weight/bend
        return 2 * np.sqrt(bend * weight), (weight / bend)**0.25

    best = minimize(lambda w: evaluate(w)[0] / delta,
                    np.zeros(extra_harmonics), method="BFGS",
                    options={"gtol": 1e-6})
    return evaluate(best.x)


coefficient = [(2 * d - wrinkles(d)[0]) / d**2 for d in (0.02, 0.01)]
extrapolated = 2 * coefficient[1] - coefficient[0]
assert abs(extrapolated - 1) < 2e-3
delta_short = Delta / (5 * WAVELENGTH)
assert abs(wrinkles(delta_short, 3)[0] / wrinkles(delta_short, 2)[0] - 1) < 1e-7

# Comparison at equal compression and equal sheet length
rows = []
for count in (5, 20, 80):
    L = count * WAVELENGTH
    density, q = wrinkles(Delta / L)
    E_wrinkle = L * density
    assert E_wrinkle > fold_energy(Delta)
    rows.append((count, L, E_wrinkle, 2 * Delta - Delta**2 / L, q))
assert rows[0][2] < rows[1][2] < rows[2][2] < 2 * Delta

L = 20 * WAVELENGTH
bending, liquid, measured, _ = measure(fold_angle(arclength_grid(L), Delta), L)
E_fold = bending + liquid
assert abs(measured - Delta) < 1e-8
assert abs(E_fold - fold_energy(Delta)) < 1e-8
E_wrinkle = rows[1][2]

# Where the two energy curves cross on the sheet of 20 wavelengths
crossing = brentq(lambda D: L * wrinkles(D / L)[0] - fold_energy(D),
                  0.2, 0.8, xtol=1e-8)
assert abs(crossing * L / 48 - 1) < 0.03
small = 0.2
small_wrinkle = L * wrinkles(small / L)[0]
assert small_wrinkle < fold_energy(small)

# Self-contact: the two flanks meet on the symmetry line x = 0
half = np.linspace(0.05, 10, 4000)
contact = brentq(lambda D: np.min(fold_shape(half, D)[0] / half), 4.5, 7.0)
assert Delta < contact

# Conversion with round model parameters
B = 1e-9
density_liquid = 1000.0
K = density_liquid * gravity
ell = (B / K)**0.25
energy_unit = B / ell

print("lengths in ell, energies per width in B/ell, loads in B/ell^2")
print(f"compression Delta = {Delta:.4f} ell")
print(f"sheet length L = {L:.4f} ell (20 wavelengths)")
print(f"kappa = {kappa:.6f} 1/ell, k = {k:.6f} 1/ell")
print(f"fold load P = {P:.6f} B/ell^2")
print(f"fold height at centre = {fold_shape(0.0, Delta)[1]:.6f} ell")
print(f"largest fold angle = {np.degrees(np.max(phi_fold)):.3f} degrees")
print(f"largest equilibrium residual = {largest_residual:.1e} (scaled)")
print(f"largest slope of E - P*Delta, right load = {slope_right:.1e} B/ell")
print(f"largest slope of E - P*Delta, load + 0.1 = {slope_wrong:.4f} B/ell")
print(f"fold bending energy = {bending:.6f} B/ell")
print(f"fold liquid energy = {liquid:.6f} B/ell")
print(f"fold total energy, quadrature = {E_fold:.6f} B/ell")
print(f"fold total energy, formula = {fold_energy(Delta):.6f} B/ell")
print(f"wrinkle coefficient of -delta^2 = {extrapolated:.5f} (pure number)")
for count, length, numeric, series, q in rows:
    print(f"{count} wavelengths: L = {length:.4f} ell, q = {q:.5f} 1/ell")
    print(f"  wrinkle energy, minimised = {numeric:.6f} B/ell")
    print(f"  wrinkle energy, two-term formula = {series:.6f} B/ell")
    print(f"  wrinkle minus fold = {numeric - fold_energy(Delta):.6f} B/ell")
print(f"energy curves cross at Delta = {crossing:.5f} ell (L = 20 waves)")
print(f"Delta*L at crossing = {crossing * L:.3f} ell^2")
print(f"at Delta = {small:.1f} ell: wrinkle energy = {small_wrinkle:.7f} B/ell")
print(f"at Delta = {small:.1f} ell: fold formula = {fold_energy(small):.7f} B/ell")
print(f"self-contact at Delta = {contact:.4f} ell")
print(f"self-contact Delta / wavelength = {contact / WAVELENGTH:.4f}")
print(f"model B = {B:.1e} N m, liquid density = {density_liquid:.0f} kg/m^3")
print(f"K = {K:.2f} N/m^3, ell = {ell * 1e3:.5f} mm")
print(f"wavelength = {WAVELENGTH * ell * 1e3:.4f} mm")
print(f"compression = {Delta * ell * 1e3:.4f} mm, L = {L * ell * 1e3:.3f} mm")
print(f"energy unit B/ell = {energy_unit * 1e6:.5f} microjoule/m")
print(f"fold energy = {E_fold * energy_unit * 1e6:.4f} microjoule/m")
print(f"wrinkle energy = {E_wrinkle * energy_unit * 1e6:.4f} microjoule/m")
print("tests ok")
```

It prints:

```
lengths in ell, energies per width in B/ell, loads in B/ell^2
compression Delta = 4.0000 ell
sheet length L = 125.6637 ell (20 wavelengths)
kappa = 0.500000 1/ell, k = 0.866025 1/ell
fold load P = 1.000000 B/ell^2
fold height at centre = -2.000000 ell
largest fold angle = 93.227 degrees
largest equilibrium residual = 1.1e-40 (scaled)
largest slope of E - P*Delta, right load = 2.6e-08 B/ell
largest slope of E - P*Delta, load + 0.1 = 0.2023 B/ell
fold bending energy = 4.000000 B/ell
fold liquid energy = 2.666667 B/ell
fold total energy, quadrature = 6.666667 B/ell
fold total energy, formula = 6.666667 B/ell
wrinkle coefficient of -delta^2 = 1.00000 (pure number)
5 wavelengths: L = 31.4159 ell, q = 0.95160 1/ell
  wrinkle energy, minimised = 7.486587 B/ell
  wrinkle energy, two-term formula = 7.490704 B/ell
  wrinkle minus fold = 0.819920 B/ell
20 wavelengths: L = 125.6637 ell, q = 0.98802 1/ell
  wrinkle energy, minimised = 7.872422 B/ell
  wrinkle energy, two-term formula = 7.872676 B/ell
  wrinkle minus fold = 1.205755 B/ell
80 wavelengths: L = 502.6548 ell, q = 0.99701 1/ell
  wrinkle energy, minimised = 7.968153 B/ell
  wrinkle energy, two-term formula = 7.968169 B/ell
  wrinkle minus fold = 1.301486 B/ell
energy curves cross at Delta = 0.38204 ell (L = 20 waves)
Delta*L at crossing = 48.009 ell^2
at Delta = 0.2 ell: wrinkle energy = 0.3996817 B/ell
at Delta = 0.2 ell: fold formula = 0.3998333 B/ell
self-contact at Delta = 5.5997 ell
self-contact Delta / wavelength = 0.8912
model B = 1.0e-09 N m, liquid density = 1000 kg/m^3
K = 9806.65 N/m^3, ell = 0.56509 mm
wavelength = 3.5506 mm
compression = 2.2604 mm, L = 71.012 mm
energy unit B/ell = 1.76962 microjoule/m
fold energy = 11.7975 microjoule/m
wrinkle energy = 13.9312 microjoule/m
tests ok
```
